**Donor on an impenetrable wall: one quarter of the bulk binding**

The program treats an electron in the half-space $z>0$ bound to a donor on the wall, with lengths in effective Bohr radii $a^*$ and energies in $\mathrm{Ha}^*=2\,\mathrm{Ry}^*$. Diagonalization in a basis not restricted to odd hydrogen orbitals gives the ground level $-0.125\,\mathrm{Ha}^*$; without the wall condition it gives $-0.5\,\mathrm{Ha}^*$. The program asserts these values, the wave equation for $z\,e^{-r/2}$, the degeneracies for $n=2,3,4$, the mean distances, and, for one trial function, the identity behind the minimum proof. It also asserts that the initial energy slopes with donor depth and with wall penetration length both equal $-1/16$ within 3%. Further assertions cover the image potentials and image work, the subband edge in a gate field, the bounds for images and screening, and the band density of states. For rough SnO2 parameters the ideal binding is 6.4 meV. Taken one at a time, image charges at an SiO2 interface raise it to 11.1 meV, a field of 0.1 MV/cm gives 18 meV below the raised subband edge, and Debye screening at $10^{16}$ cm$^{-3}$ and 300 K lowers it to 3.9 meV.

## Check in Python

```python
"""
Result under test: an electron in the half-space z > 0, with an impenetrable
wall at z = 0 and a donor on the wall, has the ground state z*exp(-r/2) and
the energy -1/8 Ha* = -1/4 Ry*, where Ry* is the bulk donor binding energy.

Symbols: r = distance from the origin on the wall, mu = z/r.
Lengths are in effective Bohr radii a*, energies in Ha* = 2 Ry*.
The solver diagonalizes H = -(1/2) Laplacian + V in a basis on the half-space.
The basis is not restricted to odd hydrogen orbitals.
"""
import numpy as np
import sympy as sp
from numpy.polynomial import Polynomial, Legendre
from numpy.polynomial.legendre import leggauss
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.special import eval_genlaguerre, ai_zeros


def make_grid(a, split=None):
    """Quadrature points and weights for r^2 dr dmu on the half-space."""
    edges = [x / a for x in (0, 0.5, 2, 6, 15, 35, 90)]
    if split is not None:
        edges = sorted(edges + [split])
    x, w = leggauss(40)
    r = np.concatenate([(hi + lo) / 2 + (hi - lo) / 2 * x
                        for lo, hi in zip(edges[:-1], edges[1:])])
    wr = np.concatenate([(hi - lo) / 2 * w
                         for lo, hi in zip(edges[:-1], edges[1:])])
    return r, wr, (x + 1) / 2, w / 2


def coulomb(r, mu):
    return -1 / r


def solve(V=coulomb, m=0, wall="hard", a=0.6, nr=12, na=6,
          inv_mass=(1.0, 1.0), split=None):
    """Levels and a ground-state averaging function.

    wall: "hard" (psi = 0), "none" (no condition imposed, even states),
    or a length delta with psi = delta * dpsi/dz on the plane.
    inv_mass: inverse masses in the plane and along z.
    """
    r, wr, mu, wmu = make_grid(a, split)
    rad, drad = [], []
    for k in range(nr):
        scale = np.exp(-a * r) / np.sqrt((k + 1) * (k + 2))
        R = scale * eval_genlaguerre(k, 2, 2 * a * r)
        slope = eval_genlaguerre(k - 1, 3, 2 * a * r) if k else 0 * r
        rad.append(R)
        drad.append(-a * R - 2 * a * scale * slope)
    s = np.sqrt(1 - mu**2)
    factor = Polynomial([0, 1]) if wall == "hard" else Polynomial([1])
    ang, dang, ang_wall = [], [], []
    for j in range(na):
        p = factor * Legendre.basis(j, domain=[0, 1]).convert(
            kind=Polynomial, domain=[-1, 1])
        ang.append(s**m * p(mu))
        dang.append(s**m * p.deriv()(mu) - m * mu * s**(m - 2.0) * p(mu))
        ang_wall.append(p(0.0))
    rad, drad = np.array(rad), np.array(drad)
    ang, dang = np.array(ang), np.array(dang)

    def product(A, B):
        return np.einsum("ki,jl->kjil", A, B).reshape(nr * na, -1)

    f = product(rad, ang)
    f_r = product(drad, ang)
    f_theta = product(rad / r, -s * dang)
    f_phi = m * product(rad / r, ang / s)
    mu_all = np.tile(mu, len(r))
    s_all = np.tile(s, len(r))
    r_all = np.repeat(r, len(mu))
    w = np.outer(wr * r**2, wmu).ravel()
    f_rho = s_all * f_r + mu_all * f_theta
    f_z = mu_all * f_r - s_all * f_theta
    S = (f * w) @ f.T
    H = 0.5 * inv_mass[0] * ((f_rho * w) @ f_rho.T + (f_phi * w) @ f_phi.T)
    H += 0.5 * inv_mass[1] * (f_z * w) @ f_z.T
    H += (f * (w * V(r_all, mu_all))) @ f.T
    if not isinstance(wall, str):
        on_wall = np.einsum("ki,j->kji", rad, np.array(ang_wall))
        on_wall = on_wall.reshape(nr * na, -1)
        H += (on_wall * (wr * r)) @ on_wall.T / (2 * wall)
    levels, vectors = eigh((H + H.T) / 2, (S + S.T) / 2)
    density = w * (vectors[:, 0] @ f)**2
    return levels, lambda q: float(np.sum(density * q(r_all, mu_all)))


# The proposed function satisfies the wave equation.
X, Y, Z = sp.symbols("x y z", positive=True)
dist = sp.sqrt(X**2 + Y**2 + Z**2)
psi = Z * sp.exp(-dist / 2)
residual = -sum(sp.diff(psi, q, 2) for q in (X, Y, Z)) / 2 - psi / dist + psi / 8
assert sp.simplify(residual / psi) == 0

# Spectrum and degeneracy by diagonalization with the wall.
lev0, average = solve(a=0.4, nr=16)
lev1 = solve(m=1, a=0.4, nr=16)[0]
lev2 = solve(m=2, a=0.4, nr=16)[0]
E0 = lev0[0]
assert abs(E0 + 1 / 8) < 1e-6
for n in (2, 3, 4):
    count = sum(g * np.sum(np.abs(lev + 1 / (2 * n**2)) < 1e-4)
                for g, lev in ((1, lev0), (2, lev1), (2, lev2)))
    assert count == n * (n - 1) // 2
mean_r = average(lambda r, mu: r)
mean_z = average(lambda r, mu: r * mu)
assert abs(mean_r - 5) < 1e-3 and abs(mean_z - 15 / 4) < 1e-3

# Without the wall condition the bulk ground state returns.
E_bulk = solve(wall="none")[0][0]
assert abs(E_bulk + 0.5) < 1e-5

# Positivity identity for phi = psi0*chi, phi = z^2 exp(-0.8 r).
r, wr, mu, wmu = make_grid(0.6)
r, mu, w = r[:, None], mu[None, :], np.outer(wr, wmu) * r[:, None]**2
phi = (r * mu)**2 * np.exp(-0.8 * r)
chi = r * mu * np.exp(-0.3 * r)
grad_phi2 = phi**2 * ((2 / r - 0.8)**2 + (1 - mu**2) * (2 / (r * mu))**2)
grad_chi2 = chi**2 * ((1 / r - 0.3)**2 + (1 - mu**2) / (r * mu)**2)
left = np.sum(w * (grad_phi2 / 2 - phi**2 / r + phi**2 / 8))
right = np.sum(w * (r * mu)**2 * np.exp(-r) * grad_chi2) / 2
assert abs(left / right - 1) < 1e-8


def buried(d):
    """Ground level for a donor at depth d below a hard wall."""
    def V(r, mu):
        return -1 / np.sqrt(r**2 + d**2 - 2 * r * d * mu)
    return solve(V, split=d, na=8)[0][0]


def leaky(delta):
    """Ground level for a slightly penetrable wall."""
    return solve(wall=delta, na=8)[0][0]


# Initial slopes; extrapolation removes the quadratic term, and the
# tolerance allows for the remaining higher orders in the small length.
slopes = []
for level in (buried, leaky):
    s1, s2 = [(level(h) + 1 / 8) / h for h in (0.03, 0.06)]
    slopes.append(2 * s1 - s2)
    assert abs(slopes[-1] * 16 + 1) < 0.03

# Inputs: rough typical values for SnO2 on SiO2.
mass, eps = 0.27, 12.0
mass_xy, mass_z = 0.30, 0.23
eps_xy, eps_z = 14.0, 10.0
eps_ox, mass_ox, barrier = 3.9, 0.4, 3.5
depth_nm, gate_field = 0.3, 0.1
temperature, carriers = 300.0, 1e16
phonon_meV = 80.0

a_nm = const.physical_constants["Bohr radius"][0] * 1e9 * eps / mass
Ha = const.physical_constants["Hartree energy in eV"][0] * 1e3 * mass / eps**2
binding = -E0 * Ha

# Image potentials: boundary conditions and work against the image force.
gamma = (eps - eps_ox) / (eps + eps_ox)
z0, rho, h = 0.7, 1.3, 1e-4


def phi_semi(z):
    return (1 / np.hypot(rho, z - z0) + gamma / np.hypot(rho, z + z0)) / eps


def phi_ox(z):
    return 2 / (eps + eps_ox) / np.hypot(rho, z - z0)


assert abs(phi_semi(0) - phi_ox(0)) < 1e-12
flux_semi = eps * (phi_semi(h) - phi_semi(-h)) / (2 * h)
flux_ox = eps_ox * (phi_ox(h) - phi_ox(-h)) / (2 * h)
assert abs(flux_semi - flux_ox) < 1e-6


def image_force(z):
    step = 1e-4 * z
    return -gamma * (1 / (2 * z + step) - 1 / (2 * z - step)) / (2 * step)


work = quad(image_force, z0, np.inf)[0]
assert abs(work / (gamma / (4 * z0)) - 1) < 1e-5

E_image = solve(lambda r, mu: -(1 + gamma) / r + gamma / (4 * r * mu),
                na=8)[0][0]
E_image_bound = -((1 + gamma) / 2 - 3 * gamma / 16)**2 / 2
assert E_image <= E_image_bound + 1e-7
assert E_image_bound - E_image < 0.03 * abs(E_image)

# Anisotropic mass and permittivity, crystal axis normal to the wall.
E_aniso = solve(lambda r, mu: -eps / (r * np.sqrt(
    eps_xy * eps_z * (1 - mu**2) + eps_xy**2 * mu**2)),
    inv_mass=(mass / mass_xy, mass / mass_z), na=8)[0][0]

# Donor depth and penetration of the oxide.
E_depth = buried(depth_nm / a_nm)
kappa = np.sqrt(2 * mass_ox * const.m_e * barrier * const.e) / const.hbar
delta_nm = mass_ox / mass / kappa * 1e9
E_leak = leaky(delta_nm / a_nm)

# Gate field pressing the electron to the wall.
F = gate_field * 0.1 * a_nm * 1e3 / Ha
subband = -ai_zeros(1)[0][0] * (F**2 / 2)**(1 / 3)
step = 0.01
zgrid = step * np.arange(1, 2000)
fd = eigh_tridiagonal(1 / step**2 + F * zgrid,
                      np.full(len(zgrid) - 1, -0.5 / step**2),
                      select="i", select_range=(0, 0))[0][0]
assert abs(fd - subband) < 1e-3
E_field = [solve(lambda r, mu: -1 / r + F * r * mu, a=a, nr=14, na=9)[0][0]
           for a in (0.8, 1.2)]
assert abs(E_field[0] - E_field[1]) < 2e-3
binding_field = (subband - min(E_field)) * Ha
field_equal = binding / 1e3 / (mean_z * a_nm) * 10

# Free-carrier screening, with a first-order upper bound as a check.
kT = const.k * temperature
debye_nm = np.sqrt(eps * const.epsilon_0 * kT
                   / (const.e**2 * carriers * 1e6)) * 1e9
screen = debye_nm / a_nm
E_screen = solve(lambda r, mu: -np.exp(-r / screen) / r)[0][0]
E_screen_bound = 1 / 8 - 0.25 / (1 + 1 / screen)**4
assert E_screen <= E_screen_bound + 1e-7
assert E_screen_bound - E_screen < 0.05 * abs(E_screen)

# Band density of states and occupation of the interface level.
m_si = mass * const.m_e
Nc = 2 * (m_si * kT / (2 * np.pi * const.hbar**2))**1.5 * 1e-6
dos_integral = quad(lambda x: np.sqrt(x) * np.exp(-x), 0, np.inf)[0]
Nc_direct = ((2 * m_si * kT)**1.5 / (2 * np.pi**2 * const.hbar**3)
             * dos_integral * 1e-6)
assert abs(Nc / Nc_direct - 1) < 1e-6
kT_meV = kT / const.e * 1e3
weight = 2 * carriers / Nc * np.exp(binding / kT_meV)
occupied = weight / (1 + weight)
polaron_nm = const.hbar / np.sqrt(
    2 * m_si * phonon_meV * 1e-3 * const.e) * 1e9


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


print("IDEAL MODEL")
show("ground level with wall", E0, "Ha*", 6)
show("ground level without wall condition", E_bulk, "Ha*", 6)
show("ratio of binding energies", E0 / E_bulk, "", 6)
show("second level, m=0", lev0[1], "Ha*", 5)
show("lowest level, m=1", lev1[0], "Ha*", 5)
show("mean distance r", mean_r, "a*")
show("mean distance z", mean_z, "a*")
show("slope with donor depth", slopes[0], "Ha*/a*")
show("slope with wall penetration length", slopes[1], "Ha*/a*")
print("EXAMPLE INPUTS (rough, SnO2 on SiO2)")
show("mass", mass, "m_e")
show("relative permittivity", eps)
show("mass in plane", mass_xy, "m_e")
show("mass along normal", mass_z, "m_e")
show("permittivity in plane", eps_xy)
show("permittivity along normal", eps_z)
show("oxide permittivity", eps_ox)
show("oxide electron mass", mass_ox, "m_e")
show("barrier", barrier, "eV")
show("donor depth", depth_nm, "nm")
show("gate field in SnO2", gate_field, "MV/cm")
show("temperature", temperature, "K")
show("carrier density", carriers, "cm^-3")
show("phonon energy", phonon_meV, "meV")
print("EXAMPLE, IDEAL MODEL")
show("effective Bohr radius", a_nm, "nm")
show("bulk effective Rydberg", Ha / 2, "meV")
show("interface donor binding", binding, "meV")
show("mean r", mean_r * a_nm, "nm")
show("mean z", mean_z * a_nm, "nm")
print("NEGLECTED EFFECTS, EACH ALONE")
show("image factor gamma", gamma)
show("binding with images", -E_image * Ha, "meV")
show("binding with images, trial function", -E_image_bound * Ha, "meV")
show("binding with anisotropy", -E_aniso * Ha, "meV")
show("binding at the donor depth", -E_depth * Ha, "meV")
show("penetration length delta", delta_nm, "nm")
show("binding with penetration", -E_leak * Ha, "meV")
show("field where e*F*mean z = binding", field_equal, "MV/cm", 3)
show("subband edge in gate field", subband * Ha, "meV", 3)
show("binding below that edge", binding_field, "meV", 3)
show("oxide field", gate_field * eps / eps_ox, "MV/cm", 3)
show("Debye length", debye_nm, "nm", 3)
show("binding with screening", -E_screen * Ha, "meV", 3)
show("thermal energy", kT_meV, "meV")
show("band density of states Nc", Nc, "cm^-3", 3)
show("carrier density / Nc", carriers / Nc, "", 3)
show("occupied fraction of ground level", occupied, "", 3)
show("spacing of donors at carrier density", carriers**(-1 / 3) * 1e7, "nm", 3)
show("polaron radius", polaron_nm, "nm", 3)
print("all tests passed")
```

Printed output:

```
IDEAL MODEL
ground level with wall: -0.125 Ha*
ground level without wall condition: -0.5 Ha*
ratio of binding energies: 0.25
second level, m=0: -0.055556 Ha*
lowest level, m=1: -0.055556 Ha*
mean distance r: 5 a*
mean distance z: 3.75 a*
slope with donor depth: -0.06239 Ha*/a*
slope with wall penetration length: -0.06246 Ha*/a*
EXAMPLE INPUTS (rough, SnO2 on SiO2)
mass: 0.27 m_e
relative permittivity: 12
mass in plane: 0.3 m_e
mass along normal: 0.23 m_e
permittivity in plane: 14
permittivity along normal: 10
oxide permittivity: 3.9
oxide electron mass: 0.4 m_e
barrier: 3.5 eV
donor depth: 0.3 nm
gate field in SnO2: 0.1 MV/cm
temperature: 300 K
carrier density: 1e+16 cm^-3
phonon energy: 80 meV
EXAMPLE, IDEAL MODEL
effective Bohr radius: 2.352 nm
bulk effective Rydberg: 25.51 meV
interface donor binding: 6.378 meV
mean r: 11.76 nm
mean z: 8.82 nm
NEGLECTED EFFECTS, EACH ALONE
image factor gamma: 0.5094
binding with images: 11.14 meV
binding with images, trial function: 11.09 meV
binding with anisotropy: 5.001 meV
binding at the donor depth: 6.834 meV
penetration length delta: 0.2444 nm
binding with penetration: 6.739 meV
field where e*F*mean z = binding: 0.00723 MV/cm
subband edge in gate field: 56.5 meV
binding below that edge: 18.2 meV
oxide field: 0.308 MV/cm
Debye length: 41.4 nm
binding with screening: 3.85 meV
thermal energy: 25.85 meV
band density of states Nc: 3.52e+18 cm^-3
carrier density / Nc: 0.00284
occupied fraction of ground level: 0.00722
spacing of donors at carrier density: 46.4 nm
polaron radius: 1.33 nm
all tests passed
```
